**Film and fin conductivity with diffuse walls**

A fin of thickness w and height h conducts less along its length than a film of thickness w, because diffuse end walls shorten the distance over which phonons keep their drift. F is the conductivity divided by its bulk value at one mean free path, and grazing phonons are those whose direction cosine across the thickness is below w/h. The program asserts that the ray formula agrees with a grid average over positions and with a random-flight simulation of the film and the diffuse fin. It also asserts that mirror end walls restore the film value within the statistical error, and that the short and long mean-free-path formulas match quadrature. For w = 100 Å and h = 500 Å, the grazing share of the loss rises from 0.35 at a mean free path of 10 Å to 0.98 at 100000 Å, passing one half at 78 Å. In a spectral model with round parameters the fin conducts 0.756 times as well as the film, and grazing phonons account for 0.898 of the difference. The model is not a computed conductivity of silicon.

## Numerical verification

```python
"""Result under test: a fin (thickness w, height h, long in x) with diffuse walls
conducts less along x than a film of thickness w. For equal isotropic phonon
branches, the loss needs end walls that randomize direction. If h/w is above about 3.2, phonons grazing the broad walls
dominate the loss only when the mean free path is long enough; in a less tall fin
they dominate it even when the mean free path is short.
Symbols: mfp = mean free path; mu = |direction cosine across w|; phi = angle in the
broad plane measured from x; F = conductivity / bulk conductivity at one mfp;
gap = F_film - F_fin; grazing = directions with mu < w/h."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expn, gammainc

S_NODES, S_WEIGHTS = np.polynomial.legendre.leggauss(140)
P_NODES, P_WEIGHTS = np.polynomial.legendre.leggauss(48)


def position_average(a, b):
    """Mean of 1-exp(-d/mfp); a = mfp*|Oy|/w, b = mfp*|Oz|/h."""
    tau = 1.0 / np.maximum(a, b)
    return (gammainc(1, tau) - (a + b) * gammainc(2, tau)
            + 2 * a * b * gammainc(3, tau))


def angular_part(w, h, mfp, mu_low, mu_high):
    """Contributions to F_film and F_fin from mu_low < mu < mu_high."""
    low = max(mu_low, 1e-12 * mu_high)
    span = np.log(mu_high / low)
    mu = (mu_high * np.exp(-span * (S_NODES + 1) / 2))[:, None]
    mu_weight = (S_WEIGHTS * span / 2)[:, None] * mu
    root = (P_NODES + 1) / 2
    phi = (np.pi / 2 * root**2)[None, :]
    phi_weight = (P_WEIGHTS / 2 * np.pi * root)[None, :]
    weight = 6 / np.pi * mu_weight * phi_weight * (1 - mu**2) * np.cos(phi)**2
    a = mfp * mu / w
    b = mfp * np.sqrt(1 - mu**2) * np.sin(phi) / h
    film = np.sum(weight * position_average(a, 0 * b))
    fin = np.sum(weight * position_average(a, b))
    return film, fin


def conduction(w, h, mfp):
    """Return F_film, F_fin and the grazing part of their gap."""
    graze = angular_part(w, h, mfp, 0.0, w / h)
    steep = angular_part(w, h, mfp, w / h, 1.0)
    return graze[0] + steep[0], graze[1] + steep[1], graze[0] - graze[1]


def random_flight(w, h, mfp, mirror_ends, seed, count=60000, steps=160):
    """F and its standard error from mean-square displacement along x."""
    rng = np.random.default_rng(seed)
    finite = np.isfinite(h)
    x, time = np.zeros(count), np.zeros(count)
    y = w * rng.random(count)
    z = (h if finite else 1.0) * rng.random(count)
    uy = 2 * rng.random(count) - 1
    angle = 2 * np.pi * rng.random(count)
    side = np.sqrt(1 - uy**2)
    ux, uz = side * np.cos(angle), side * np.sin(angle)
    for step in range(steps):
        if step == steps // 4:
            early_square, early_time = x**2, time.copy()
        to_y = np.where(uy > 0, (w - y) / uy, -y / uy)
        if finite:
            to_z = np.where(uz > 0, (h - z) / uz, -z / uz)
        else:
            to_z = np.full(count, np.inf)
        flight = np.minimum(np.minimum(to_y, to_z), rng.exponential(mfp, count))
        x += flight * ux
        time += flight
        y = np.clip(y + flight * uy, 0, w)
        z = np.clip(z + flight * uz, 0, h)
        hit_y = flight == to_y
        hit_z = (flight == to_z) & ~hit_y
        draw = rng.random(count)
        inward = -np.sign(np.where(hit_z, uz, uy))
        normal = np.where(hit_y | hit_z, inward * np.sqrt(draw), 2 * draw - 1)
        side = np.sqrt(np.maximum(0, 1 - normal**2))
        angle = 2 * np.pi * rng.random(count)
        tangent = side * np.sin(angle)
        new_x = side * np.cos(angle)
        new_y = np.where(hit_z, tangent, normal)
        new_z = np.where(hit_z, normal, tangent)
        if mirror_ends:
            new_x = np.where(hit_z, ux, new_x)
            new_y = np.where(hit_z, uy, new_y)
            new_z = np.where(hit_z, -uz, new_z)
        ux, uy, uz = new_x, new_y, new_z
    growth = x**2 - early_square
    scale = 3 / (2 * mfp * np.mean(time - early_time))
    return scale * growth.mean(), scale * growth.std() / np.sqrt(count)


# Position average for one direction, from explicit ray distances on a grid
grid = (np.arange(1000) + 0.5) / 1000
oy, oz = 0.3, 0.6
distance = np.minimum(grid[:, None] / oy, 3 * grid[None, :] / oz)
direct = np.mean(1 - np.exp(-distance / 4))
assert abs(direct - position_average(4 * oy, 4 * oz / 3)) < 1e-5

# Transport simulation: film, diffuse fin, fin with mirror end walls
sim_w, sim_h, sim_mfp = 100.0, 300.0, 400.0
film_ray, fin_ray, _ = conduction(sim_w, sim_h, sim_mfp)
film_sim, film_err = random_flight(sim_w, np.inf, sim_mfp, False, 11)
fin_sim, fin_err = random_flight(sim_w, sim_h, sim_mfp, False, 12)
mirror_sim, mirror_err = random_flight(sim_w, sim_h, sim_mfp, True, 13)
assert abs(film_sim - film_ray) < 4 * film_err
assert abs(fin_sim - fin_ray) < 4 * fin_err
assert abs(mirror_sim - film_ray) < 4 * mirror_err
assert mirror_sim - fin_sim > 5 * np.hypot(mirror_err, fin_err)

# Film formula in exponential integrals
for delta in (0.05, 0.5, 3.0):
    closed = 1 - 3 / (8 * delta) + 1.5 / delta * (expn(3, delta) - expn(5, delta))
    assert abs(conduction(1.0, 5.0, 1 / delta)[0] - closed) < 1e-6

# Short mean free path: value and grazing share of the gap
short = 0.05
short_fin = 1 - 3 * short / 8 - 3 * short / 40 + 4 * short**2 / (25 * np.pi)
assert abs(conduction(1.0, 5.0, short)[1] - short_fin) < 1e-6
short_share = 16 / (3 * np.pi) * quad(lambda m: (1 - m * m)**1.5, 0, 0.2)[0]
f1, f2, g = conduction(1.0, 5.0, 1e-4)
assert abs(g / (f1 - f2) - short_share) < 1e-3

# Long mean free path with h much larger than w
euler = np.euler_gamma
f1, f2, g = conduction(1.0, 1e3, 1e6)
assert abs(f1 / (0.75e-6 * (np.log(1e6) + 1 - euler)) - 1) < 1e-3
assert abs(f2 / (0.75e-6 * (np.log(2e3) + 0.5)) - 1) < 2e-3
assert abs((f1 - f2) / (0.75e-6 * (np.log(500) + 0.5 - euler)) - 1) < 3e-3
assert abs((f1 - f2 - g) / (1e-6 / (3 * np.pi)) - 1) < 1e-2

# Worked example at single mean free paths
w, h = 100.0, 500.0
mu_c = w / h
print(f"thickness w = {w:.0f} angstrom, height h = {h:.0f} angstrom")
print(f"grazing limit w/h = {mu_c:.3f} (also share of directions)")
print(f"grazing share of bulk current = {(3 * mu_c - mu_c**3) / 2:.4f}")
print(f"grazing share of gap, short-mfp limit = {short_share:.4f}")
shares = []
print("mfp (angstrom), F_film, F_fin, gap, grazing share of gap:")
for mfp in (10.0, 100.0, 1000.0, 10000.0, 100000.0):
    f1, f2, g = conduction(w, h, mfp)
    assert f2 < f1
    shares.append(g / (f1 - f2))
    print(f"  {mfp:.0f}  {f1:.6f}  {f2:.6f}  {f1 - f2:.6f}  {shares[-1]:.4f}")
assert np.all(np.diff(shares) > 0)


def share_minus_half(log_mfp):
    film, fin, graze = conduction(w, h, np.exp(log_mfp))
    return graze / (film - fin) - 0.5


half_mfp = np.exp(brentq(share_minus_half, np.log(10), np.log(1e5)))
print(f"grazing share reaches one half at mfp = {half_mfp:.1f} angstrom")
long_gap = 0.75 * w / 1e5 * (np.log(1e5 / (2 * h)) + 0.5 - euler)
print(f"long-mfp estimate of gap at 100000 angstrom = {long_gap:.6f}")

print(f"simulation: w = {sim_w:.0f}, h = {sim_h:.0f}, mfp = {sim_mfp:.0f} angstrom")
print(f"  ray formula: film F = {film_ray:.4f}, fin F = {fin_ray:.4f}")
print(f"  simulated film F = {film_sim:.4f} +- {film_err:.4f}")
print(f"  simulated diffuse fin F = {fin_sim:.4f} +- {fin_err:.4f}")
print(f"  simulated mirror-end fin F = {mirror_sim:.4f} +- {mirror_err:.4f}")

# Spectral model with round parameters; energies in eV, lengths in angstrom, time in ps
speed, cutoff, mfp_cutoff, temperature = 60.0, 0.03, 500.0, 300.0
hbar = const.hbar / const.e * 1e12
boltzmann = const.k / const.e
to_si = const.e * 1e12 * 1e10


def spectral(temp, nodes):
    """Bulk, film, fin conductivity and grazing part of the film-fin gap."""
    points, weights = np.polynomial.legendre.leggauss(nodes)
    total = np.zeros(4)
    for energy, weight in zip(cutoff * (points + 1) / 2, weights * cutoff / 2):
        ratio = energy / (boltzmann * temp)
        heat = boltzmann * (ratio / 2 / np.sinh(ratio / 2))**2
        density = 3 * energy**2 / (2 * np.pi**2 * (hbar * speed)**3)
        mfp = mfp_cutoff * (cutoff / energy)**2
        bulk = weight * density * heat * speed * mfp / 3
        total += bulk * np.array((1.0,) + conduction(w, h, mfp))
    return total


result = spectral(temperature, 32)
assert np.allclose(result, spectral(temperature, 20), rtol=1e-3)
hot_limit = (boltzmann * speed * mfp_cutoff * cutoff**3
             / (2 * np.pi**2 * (hbar * speed)**3))
assert abs(spectral(1e5, 12)[0] / hot_limit - 1) < 1e-5
k_bulk, k_film, k_fin, k_graze = result
assert k_fin < k_film < k_bulk
print(f"model: speed = {speed:.0f} angstrom/ps, cutoff = {cutoff:.3f} eV")
print(f"  mfp at cutoff = {mfp_cutoff:.0f} angstrom, T = {temperature:.0f} K")
for name, value in (("bulk", k_bulk), ("film", k_film), ("fin", k_fin)):
    print(f"  {name} conductivity = {value:.6f} eV/(ps angstrom K)"
          f" = {value * to_si:.2f} W/(m K)")
print(f"  film/bulk = {k_film / k_bulk:.4f}, fin/bulk = {k_fin / k_bulk:.4f}")
print(f"  fin/film = {k_fin / k_film:.4f}")
print(f"  grazing share of film-fin gap = {k_graze / (k_film - k_fin):.4f}")
print("verified")
```

It prints:

```
thickness w = 100 angstrom, height h = 500 angstrom
grazing limit w/h = 0.200 (also share of directions)
grazing share of bulk current = 0.2960
grazing share of gap, short-mfp limit = 0.3328
mfp (angstrom), F_film, F_fin, gap, grazing share of gap:
  10  0.962500  0.955509  0.006991  0.3500
  100  0.683857  0.646933  0.036924  0.5428
  1000  0.209133  0.161399  0.047733  0.8887
  10000  0.037759  0.020447  0.017312  0.9645
  100000  0.005498  0.002135  0.003364  0.9815
grazing share reaches one half at mfp = 78.0 angstrom
long-mfp estimate of gap at 100000 angstrom = 0.003396
simulation: w = 100, h = 300, mfp = 400 angstrom
  ray formula: film F = 0.3671, fin F = 0.2883
  simulated film F = 0.3630 +- 0.0028
  simulated diffuse fin F = 0.2870 +- 0.0022
  simulated mirror-end fin F = 0.3665 +- 0.0028
model: speed = 60 angstrom/ps, cutoff = 0.030 eV
  mfp at cutoff = 500 angstrom, T = 300 K
  bulk conductivity = 0.055345 eV/(ps angstrom K) = 88.67 W/(m K)
  film conductivity = 0.007495 eV/(ps angstrom K) = 12.01 W/(m K)
  fin conductivity = 0.005667 eV/(ps angstrom K) = 9.08 W/(m K)
  film/bulk = 0.1354, fin/bulk = 0.1024
  fin/film = 0.7562
  grazing share of film-fin gap = 0.8984
verified
```
